# Zernike Retrieval from Through-Focus Pinhole Images and Its Focus-Range Conditioning

A single in-focus image of a pinhole cannot tell pure positive spherical aberration from negative. More generally, the image is unchanged when spherical aberration, defocus, astigmatism and all other terms of even azimuthal order reverse their signs together. Images on both sides of focus remove it, but if the planes lie too close together the signal that carries the sign is small and noise takes its place. In the example below, a spherical coefficient of 0.060 rad is recovered with a standard deviation of 0.041 rad from a short focus range, and of 0.0036 rad from a longer one with the same number of images. The retrieval algorithm must therefore come with a law for its error.

## Image model

Consider a scalar, paraxial projection lens with uniform transmission. A circular pinhole of radius $a$ is illuminated coherently at normal incidence. Lengths in the image are in units of $\lambda/\mathrm{NA}$, and the pupil has polar coordinates $0\le\rho\le1$, $\theta$. At the image point $\mathbf r=(r,\varphi)$ the field is

$$U=\frac1\pi\int G(\rho^2)\,e^{if\rho^2+i\Phi}\,e^{2\pi i r\rho\cos(\theta-\varphi)}\rho\,d\rho\,d\theta ,\qquad I=|U|^2. \tag{1}$$

Here $f$ is the defocus phase at the pupil edge. The factor $G$ is the normalized Fourier transform of the pinhole,

$$G(\rho^2)=\frac1{\pi a^2}\int_0^a J_0(2\pi\rho s)\,2\pi s\,ds=\frac{2J_1(2\pi a\rho)}{2\pi a\rho}.$$

It tends to 1 for a point pinhole, whose unaberrated in-focus peak is then $I=1$. The unknown phase is

$$\Phi=\sum\alpha_{nm}R_n^m(\rho)\cos m\theta ,\qquad n-m\ \text{even},\ 0\le m\le n .$$

Sine terms follow by rotating the axes.

Write the pupil function as $e^{i\Phi}=\sum\beta_{nm}R_n^m\cos m\theta$ and expand the plane wave as $\sum_k i^kJ_k(2\pi r\rho)e^{ik(\theta-\varphi)}$. Integration against $\cos m\theta$ leaves $k=\pm m$. Since $i^{-m}J_{-m}=i^mJ_m$, the two terms add to $2\pi i^mJ_m\cos m\varphi$, which also holds for $m=0$. Hence

$$U=2\sum\beta_{nm}\,i^m V_n^m\cos m\varphi,\quad V_n^m=\int_0^1 G\,e^{if\rho^2}R_n^mJ_m(2\pi r\rho)\rho\,d\rho. \tag{2}$$

The $V_n^m(r,f)$ are the extended Nijboer-Zernike functions, here with the pinhole included.

## Computing the functions

**In focus, point pinhole.** Put $t=\rho^2$, $p=(n-m)/2$, $q=(n+m)/2$, and define

$$R_n^m=\frac{t^{-m/2}}{p!}\frac{d^p}{dt^p}\left[t^{p+m}(t-1)^p\right]. \tag{3}$$

At $t=1$ every derivative must act on $(t-1)^p$, so $R_n^m(1)=1$. The coefficient of $\rho^n$ is $c_n=n!/(p!\,q!)$. For the moments, use $\rho\,d\rho=dt/2$ and integrate by parts $p$ times. Boundary terms vanish because the bracket has zeros of order at least $p$ at both ends. For $s\ge p$,

$$\int_0^1\rho^{m+2s}R_n^m\rho\,d\rho=\frac{s!}{2\,p!\,(s-p)!}\int_0^1t^{s+m}(1-t)^pdt=\frac{s!\,(s+m)!}{2(s-p)!\,(s+m+p+1)!}, \tag{4}$$

where the sign $(-1)^p$ from the integrations turns $(t-1)^p$ into $(1-t)^p$. For $s<p$ the moment is zero, which proves orthogonality at fixed $m$. With $s=p$, multiplication by $c_n$ gives the norm

$$h_n=\int_0^1(R_n^m)^2\rho\,d\rho=\frac{n!}{p!\,q!}\,\frac{p!\,q!}{2(n+1)!}=\frac1{2(n+1)}.$$

Now insert $J_m(v\rho)=\sum_s(-1)^s(v\rho/2)^{m+2s}/[s!(s+m)!]$, with $v=2\pi r$. The factorials cancel against (4), and $s=p+u$ gives

$$\int_0^1R_n^mJ_m(v\rho)\rho\,d\rho=\frac{(-1)^p}2\sum_{u\ge0}\frac{(-1)^u(v/2)^{n+2u}}{u!\,(n+1+u)!}=(-1)^p\frac{J_{n+1}(v)}v. \tag{5}$$

At $v=0$ the ratio is $1/2$ for $n=0$ and zero otherwise.

**Defocus and finite pinhole.** Multiplication by $\rho^2$ raises the degree by two. It cannot produce $R_k^m$ with $k<n-2$, because $\rho^2R_k^m$ then has degree below $n$ and is orthogonal to $R_n^m$. So

$$\rho^2R_n=A_nR_{n+2}+B_nR_n+C_nR_{n-2}.$$

Leading coefficients give

$$A_n=\frac{c_n}{c_{n+2}}=\frac{(p+1)(q+1)}{(n+1)(n+2)}.$$

Projection on $R_{n-2}$ gives $C_nh_{n-2}=A_{n-2}h_n$, hence $C_n=pq/[n(n+1)]$, with $C_0=0$. Evaluation at $\rho=1$ gives $B_n=1-A_n-C_n$.

In the normalized basis $\psi_n=\sqrt{2(n+1)}\,R_n$, multiplication by $\rho^2$ is a symmetric tridiagonal matrix $T$ with diagonal $B_n$ and off-diagonal elements

$$T_{n-2,n}=C_n\sqrt{\frac{n+1}{n-1}}=\frac{pq}{n\sqrt{n^2-1}}.$$

Powers of $\rho^2$ become powers of $T$. Both $G(t)$ and $e^{ift}$ have power series that converge everywhere, so their product becomes the same function of $T$. Returning from $\psi_n$ to $R_n$ and using (5),

$$V_n^m=\sum_{n'}\sqrt{\frac{n'+1}{n+1}}\left[G(T)e^{ifT}\right]_{n'n}(-1)^{(n'-m)/2}\frac{J_{n'+1}(v)}v. \tag{6}$$

In practice $T$ is cut to size $K$ and diagonalized. Number its rows from zero. From column $j$, a power $T^k$ reaches the first omitted row only when $k\ge K-j$. The truncation error therefore begins at that power, where the defocus series carries $f^k/k!$, and it falls faster than exponentially once $K-j$ exceeds $|f|$. Against quadrature, for $m\le3$, the four lowest $n$ of each and the defocus values $-2$, 0, 3 and $2\pi$ rad, the largest absolute error is $1.2\times10^{-4}$ at $K=8$ and at rounding level at $K=40$.

## The linear system

To first order $e^{i\Phi}=1+i\Phi$. Thus $U_0=2V_0^0$ and $U_1=2i\sum\alpha_{nm}i^mV_n^m\cos m\varphi$. Keeping $|U_0|^2+2\,\mathrm{Re}(U_0^*U_1)$,

$$I\simeq4|V_0^0|^2+\sum\alpha_{nm}\,8\,\mathrm{Re}\left[i^{m+1}V_0^{0*}V_n^m\right]\cos m\varphi\equiv I_0+A\alpha . \tag{7}$$

Rows of $A$ are pixels in all focus planes, and columns are aberrations. Piston gives $\mathrm{Re}(i|V_0^0|^2)=0$ and is omitted; a constant phase has no effect on $|U|^2$. If the columns are independent, the linear estimate is

$$\hat\alpha=A^+(I-I_0),\qquad A^+=(A^TA)^{-1}A^T.$$

At $f=0$ every $V_n^m$ is real. For even $m$ the factor $i^{m+1}$ is imaginary and the column vanishes. For odd $m$ it is real and the column survives. One focal image thus determines coma to first order, but not spherical aberration.

## What symmetry protects

Complex conjugation of (1) reverses $f$, $\Phi$ and $\mathbf r$, because $G$ is real:

$$I[-\Phi](-\mathbf r,-f)=I[\Phi](\mathbf r,f). \tag{8}$$

Let $I_k$ be the part of $I$ of degree $k$ in $\Phi$. Then $I_k(-\mathbf r,-f)=(-1)^kI_k(\mathbf r,f)$. Suppose that pixels and focus planes are symmetric about zero and equally weighted. The columns of $A$ are odd under joint inversion, while $I_0$ and $I_2$ are even, so their scalar products cancel in pairs:

$$A^+I_0=0,\qquad A^+I_2=0,\qquad \hat\alpha=\alpha+A^+I_3+O(\alpha^5). \tag{9}$$

The linear estimate has a cubic bias, not a quadratic one. When all coefficients of the example below are reduced from one half to one quarter of their values, at $F=3$ rad, the bias falls by a factor 7.998. If the stack is shifted by 1 rad, $A^+I_2$ no longer cancels. Going from one tenth to one twentieth of the values then gives a factor 3.961, close to the quadratic value 4.

Two more consequences follow.

- A dose error that multiplies the image by $1+\epsilon$ multiplies the linear estimate by $1+\epsilon$, since $A^+I_0=0$. It creates no false aberration.
- A real transmission error without phase leaves the image even under inversion and gives zero estimated phase. For two transmission terms of amplitude 0.05, the centred stack gives zero to rounding, while the shifted stack gives a false phase of up to 0.018 rad. If phase and transmission errors are both present, their product is odd and is not rejected.

The shift in this comparison is known and included in $A$. An unknown focus offset $\delta$ is a different matter: since $\rho^2=(R_2^0+1)/2$, it acts as a defocus coefficient $\delta/2$ and a piston. No stack with an unknown origin can separate the two.

A second symmetry separates the aberrations. Split $\Phi=\Phi_e+\Phi_o$ into even and odd $m$. Rotating pupil and image by $\pi$ changes the sign of $\Phi_o$ alone. Combined with (8), this gives

$$I[\Phi_e,\Phi_o](\mathbf r,f)=I[-\Phi_e,\Phi_o](\mathbf r,-f). \tag{10}$$

At $f=0$ this is the sign ambiguity of the opening paragraph, at any aberration strength in this model. It also shows that even-$m$ columns are odd in $f$ and odd-$m$ columns are even in $f$. On a centred stack the two groups are orthogonal.

## Correcting the nonlinearity

The remaining bias is removed by iteration from $\alpha^{(0)}=0$:

$$\alpha^{(k+1)}=\alpha^{(k)}+A^+\left[I_{\rm meas}-I(\alpha^{(k)})\right]. \tag{11}$$

The first step is the linear estimate. Each later step projects the full pupil function on the Zernike basis,

$$\beta_{nm}=\frac{2(n+1)}{\pi(1+\delta_{m0})}\int e^{i\Phi}R_n^m\cos m\theta\,\rho\,d\rho\,d\theta ,$$

and evaluates (2). The prefactor is the inverse of $h_n$ times the angular norm, $\pi$ for $m>0$ and $2\pi$ for $m=0$. Orders up to $n=20$ are kept in the example. The matrix $A^+$ and the functions $V_n^m$ are computed once.

Near the solution the error obeys $e^{(k+1)}=(1-A^+J)e^{(k)}$, where $J=\partial I/\partial\alpha$. Write $J=A+J_1+J_2+\dots$ by degree in $\alpha$. The columns of $J_1$ are derivatives of $I_2$, hence even under inversion, and $A^+J_1=0$. Therefore

$$1-A^+J=-A^+J_2+\dots=O(\alpha^2). \tag{12}$$

From a start close enough to the solution, the iteration converges if the spectral radius of this matrix is below 1. Large aberrations can violate that condition, and then $A$ must be recomputed about a better starting pupil.

A short range does not by itself spoil this convergence. By (10), every term of odd degree in $\Phi_e$ is odd in $f$. In the equations for even-$m$ coefficients, both the linear signal and the nonlinear residue therefore shrink in proportion to $f$. Their ratio, which sets bias and contraction, stays finite if the limiting columns derived next are independent.

## How noise grows when the range is short

Let each pixel carry independent noise of the same standard deviation $\sigma$, as from detector readout. The linear estimate then has covariance

$$\mathrm{Cov}(\hat\alpha)=\sigma^2A^+(A^+)^T=\sigma^2(A^TA)^{-1}. \tag{13}$$

To find its short-range form, expand $V_n^m=V_n+ifW_n+O(f^2)$, where

$$W_n=\int_0^1G\,\rho^2R_n^mJ_m(2\pi r\rho)\rho\,d\rho$$

and $V_n$, $W_n$ are real and taken at $f=0$. Then

$$i^{m+1}V_0^{0*}V_n^m=i^{m+1}V_0V_n+i^{m+2}f\,(V_0W_n-W_0V_n)+O(f^2).$$

For even $m$ the first term is imaginary and $i^{m+2}=(-1)^{m/2+1}$. The column becomes $f\,b_n$, with

$$b_n=8(-1)^{m/2+1}(V_0W_n-W_0V_n)\cos m\varphi . \tag{14}$$

The next term is of order $f^3$, because the column is odd in $f$.

For $N$ equally spaced planes on $[-F,F]$ the spacing is $2F/(N-1)$. The sum of squares of the centred plane numbers is $N(N^2-1)/12$, so

$$S=\sum_kf_k^2=\frac{4F^2}{(N-1)^2}\,\frac{N(N^2-1)}{12}=F^2\,\frac{N(N+1)}{3(N-1)}. \tag{15}$$

With the $b_n$ as columns of $B$, the even-$m$ covariance is $\sigma^2(B^TB)^{-1}/S$. Each standard deviation is $\kappa/F$, with its own constant $\kappa$ for each aberration and relative corrections of order $F^2$. For odd $m$ the columns are finite at $f=0$, and the errors approach constants.

In this regime, halving $F$ costs as much even-$m$ precision as dividing the number of equally spaced planes by about four, if that number is large. For an even number $N$ of exposures, placing half at each end gives $S=NF^2$ instead of $F^2N(N+1)/[3(N-1)]$. For large $N$ this improves the even-$m$ precision by nearly $\sqrt3$.

## Worked example

Take $a=0.15$ and a $13\times13$ pixel grid of pitch 0.25, both in $\lambda/\mathrm{NA}$, with 11 focus planes. The field contains spatial frequencies up to 1 in units of $\mathrm{NA}/\lambda$ and the intensity up to 2, so this pitch is the Nyquist value. The unaberrated peak is 0.8946, and noise of 0.2% of it is $\sigma=0.002\times0.8946=0.00179$.

The true coefficients, in rad, are tilt 0.03, defocus $-0.05$, astigmatism 0.06, coma 0.08, trefoil $-0.04$ and spherical 0.06. The mean square of a term over the pupil is $\alpha^2/(n+1)$ for $m=0$ and $\alpha^2/[2(n+1)]$ otherwise. In the same order,

$$10^{-4}(2.25+8.33+6.00+8.00+2.00+7.20)=33.8\times10^{-4}\ \mathrm{rad}^2 .$$

The rms phase is 0.058 rad, or 9.25 thousandths of a wavelength.

The images to be inverted come from direct two-dimensional quadrature of (1). Without noise, at $F=3$ rad, the largest coefficient error after one, two and three steps is $3.2\times10^{-4}$, $3.6\times10^{-6}$ and $3.8\times10^{-8}$ rad. The second and third steps each gain a factor of roughly 90, in line with the contraction factor 0.0102. At $F=0.2$ rad the factor is 0.0103 and the first error $3.4\times10^{-4}$ rad. The short range has not damaged the noise-free problem.

With noise the picture changes. Standard deviations from (13), in rad, are:

| $F$ (rad) | defocus | astig. | spherical | coma | cond. |
|---|---|---|---|---|---|
| 0.1 | 0.0223 | 0.0512 | 0.0820 | 0.0045 | 117 |
| 0.2 | 0.0111 | 0.0256 | 0.0410 | 0.0045 | 58 |
| 0.5 | 0.0045 | 0.0104 | 0.0165 | 0.0045 | 23 |
| 1 | 0.0023 | 0.0054 | 0.0085 | 0.0045 | 12 |
| 3 | 0.0011 | 0.0026 | 0.0036 | 0.0035 | 4.0 |
| 6.28 | 0.0013 | 0.0031 | 0.0032 | 0.0030 | 3.2 |

From 0.1 to 0.2 rad the even-$m$ errors halve and the coma error stays put. At $F=0.2$ rad the spherical coefficient is only $0.060/0.041=1.5$ standard deviations from zero; at 3 rad the ratio is 17. One noisy short-range stack returned 0.080 rad for spherical and 0.036 rad for astigmatism, both truly 0.060 rad.

The full iteration was also run on 300 noisy stacks for each range. At $F=0.2$ rad the observed spherical scatter is 0.0409 rad, against 0.0410 predicted. At 3 rad it is 0.0039 against 0.0036, a difference of 8%, about twice the sampling uncertainty $1/\sqrt{600}\simeq4\%$ of such a scatter. Nonlinearity does not account for it: propagating the noise through the fixed point of (11), with $(A^+J)^{-1}A^+$ in place of $A^+$, changes the prediction only from 0.00360 to 0.00362.

The condition number in the last column is the ratio of the largest to the smallest singular value of $A$. If each column is first scaled to unit length, the condition number stays between 1.8 and 2.1 over the whole scan. The columns are thus not nearly parallel: some are merely weak. Scaling cures the number but not the uncertainty, because converting back to $\alpha$ divides by the same small column lengths.

Discarding the weakest singular direction does not restore the information either. At $F=0.2$ rad that direction has components $-0.164$ in defocus and $-0.986$ in spherical. The true phase has the component $(-0.164)(-0.05)+(-0.986)(0.06)=-0.051$ rad along it. Setting this to zero replaces a random error of about 0.042 rad by a systematic one of 0.051 rad.

For the estimator (11), the short-range law turns a tolerance into a focus range. For spherical aberration $\kappa=0.0082\ \mathrm{rad}^2$, so a standard deviation of 0.01 rad needs $F=0.0082/0.01=0.82$ rad. The full calculation there gives 0.0102 rad, 2% above the target. This law is not the limit for every estimator. Since $A^+J_1=0$, the iteration discards the quadratic signal, which survives in focus and carries the magnitudes and relative signs of the even-$m$ terms, though not their common sign. A full least-squares fit near the true phase has the local covariance $\sigma^2(J^TJ)^{-1}$, which gives 0.018 rad for spherical at $F=0.2$ rad and 0.0087 rad at 0.82 rad. That gain rests on knowing dose and transmission: if both are fitted as well, the values are 0.038 and 0.0101 rad. Extending the range does not help without limit: at 6.28 rad the defocus and astigmatism errors are larger than at 3 rad, while those of spherical and coma are smaller by 11% and 17%.

## Physical scale and limits of validity

For axial displacement $z$ the phase at the pupil edge is $f=(2\pi z/\lambda)(1-\sqrt{1-\mathrm{NA}^2})$. A model lens with $\lambda=13.5$ nm and $\mathrm{NA}=0.3$ has 46.65 nm of focus per radian. The half-ranges of 3 and 0.2 rad are then 140 nm and 9.3 nm, and the 0.82 rad requirement is 38 nm. The last figure holds only for the noise assumed above. Photon counting reaches 0.2% at the peak only with $1/0.002^2=250\,000$ detected photons in that pixel, and its noise varies with the intensity, so the constant $\kappa$ must then be recalculated. For this lens the pixel is 11.25 nm wide and the pinhole radius is 6.75 nm on the image side, so that photon count means about 2.9 J/cm$^2$ at the peak, far above a resist exposure dose. Masks at this wavelength are also reflective, thick and obliquely lit, unlike the thin pinhole at normal incidence assumed here. The figures in nm convert units; they are not a recipe for a real tool.

The true defocus phase is not quite quadratic in $\rho$. At $f=3$ rad the neglected part reaches 0.018 rad. It is odd in $f$, so (8) still holds and an unaberrated lens still gives zero estimated phase on a centred stack. Its products with real aberrations remain. To include it, replace $fT$ in (6) by $fs(T)$, where

$$s(t)=\frac{1-\sqrt{1-\mathrm{NA}^2t}}{1-\sqrt{1-\mathrm{NA}^2}} .$$

Aberrations left out of the fit can enter at first order. If they have columns $A_h$ and coefficients $\alpha_h$, they shift the linear estimate by $A^+A_h\alpha_h$, which inversion symmetry does not cancel. The model also samples the intensity at points, whereas a detector pixel averages it over its area. For pixels as wide as the pitch used here, ignoring this can shift the coefficients by more than the noise does. The same average must then be applied to the model image and to the columns of $A$. Partially coherent illumination and polarization effects require a different forward model. An image recorded in resist must first be converted to intensity through a calibrated response. The standard deviations above describe random pixel noise alone; none of these model errors is contained in them.

The complete numerical output follows.

## Computed values

```
pinhole radius 0.15 lambda/NA; pixel pitch 0.25 lambda/NA
pixels per plane 169; focus planes 11
peak of unaberrated image 0.8946 (point pinhole = 1)
noise per pixel 0.001789 (same unit)
rms pupil phase 0.0581 rad = 9.25 milliwaves
V_4^0 at r=0.5 lambda/NA, f=3 rad: 0.044201 -0.005871 i
largest ENZ error, matrix size 40: 6.3e-16; size 8: 1.2e-04
bias ratio on halving phase: centred 7.998, shifted 3.961
false phase from 5% transmission terms: centred 1.7e-16 rad
  same, stack shifted by 1 rad: 0.0178 rad
half-range F = 3.0 rad; contraction factor 0.0102
  max error after 1, 2, 3, 30 iterations (rad): 3.2e-04, 3.6e-06, 3.8e-08, 2.5e-16
  mode: true, linear, one noisy draw, predicted std, observed std (rad)
  tilt: 0.030, 0.02991, 0.0303, 0.00117, 0.00119
  defocus: -0.050, -0.04988, -0.0511, 0.00113, 0.00110
  astigmatism: 0.060, 0.05968, 0.0621, 0.00261, 0.00264
  coma: 0.080, 0.07981, 0.0811, 0.00355, 0.00368
  trefoil: -0.040, -0.03991, -0.0413, 0.00344, 0.00345
  spherical: 0.060, 0.05973, 0.0533, 0.00360, 0.00388
half-range F = 0.2 rad; contraction factor 0.0103
  max error after 1, 2, 3, 30 iterations (rad): 3.4e-04, 3.8e-06, 4.0e-08, 3.3e-15
  mode: true, linear, one noisy draw, predicted std, observed std (rad)
  tilt: 0.030, 0.02992, 0.0308, 0.00089, 0.00086
  defocus: -0.050, -0.04986, -0.0524, 0.01114, 0.01121
  astigmatism: 0.060, 0.05966, 0.0355, 0.02562, 0.02550
  coma: 0.080, 0.07989, 0.0835, 0.00451, 0.00457
  trefoil: -0.040, -0.04000, -0.0452, 0.00397, 0.00410
  spherical: 0.060, 0.05969, 0.0799, 0.04103, 0.04094
F (rad): std defocus, astigmatism, spherical, coma (rad); cond; scaled cond
  0.100: 0.02225, 0.05117, 0.08198, 0.00451; 116.8; 1.97
  0.200: 0.01114, 0.02562, 0.04103, 0.00451; 58.4; 1.98
  0.500: 0.00450, 0.01036, 0.01653, 0.00450; 23.3; 1.99
  1.000: 0.00234, 0.00537, 0.00847, 0.00448; 11.6; 2.05
  2.000: 0.00135, 0.00311, 0.00466, 0.00416; 5.8; 2.11
  3.000: 0.00113, 0.00261, 0.00360, 0.00355; 4.0; 1.97
  6.283: 0.00128, 0.00307, 0.00321, 0.00296; 3.2; 1.81
short-range std times F (rad^2): defocus 0.002224, astigmatism 0.005114, spherical 0.008195
F for spherical std 0.01 rad by 1/F law: 0.820 rad
  full calculation at that F: std 0.01022 rad
weakest direction at short F: tilt 0.000, defocus -0.164, astigmatism 0.000, coma 0.000, trefoil 0.000, spherical -0.986
model lens: wavelength 13.5 nm, NA 0.3
focus shift per rad of f: 46.65 nm
half-ranges: long 139.9 nm, short 9.33 nm
neglected non-paraxial phase at f = 3.0 rad: 0.0177 rad
```
